# Transcorrelated plane-wave convergence for two contact-interacting particles on a ring: test program

```python
# Two particles (mass 1, Hartree a.u.) on a ring of length L, contact interaction
# g*delta(x1-x2), zero total momentum: H = -d2/dx2 + g*delta(x), x = x1-x2.
# Basis: k = 2 pi n/L, |n| <= N, M = 2N+1. Correlator u(k) = -alpha*g/k^2, |n| >= nc.
# rho0 = psi(0)^2/int psi^2, A = E + g^2/4. Results under test (even states):
#   bare basis:              E_M - E -> +g^2 rho0 L/(pi^2 M)
#   exp(-u) H exp(u), alpha=1: E_M - E = -4 g^2 A rho0 L^3/(3 pi^4 M^3) + O(M^-5)
# phi = exp(-u) psi is the right, chi = exp(u) psi the left eigenfunction.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import lu_factor, lu_solve, eigvals
from scipy.optimize import brentq
from scipy.constants import physical_constants

mp.mp.dps = 30
pi = np.pi
L, g = 10.0, 1.0
k1 = 2*pi/L
eV = physical_constants['Hartree energy in eV'][0]

# composite Gauss-Legendre grid on (0, L), where all functions are smooth
t, wt = np.polynomial.legendre.leggauss(16)
panels = 400
h = L/panels
x = (h*np.arange(panels)[:, None] + h*(t + 1)/2).ravel()
w = np.tile(wt*h/2, panels)

def u_fun(z, nc, c=g):
    return c*(z/2 - z*z/(2*L) - L/12) + sum(2*c/L*np.cos(k1*n*z)/(k1*n)**2 for n in range(1, nc))

def du_fun(z, nc, c=g):
    return c*(0.5 - z/L) - sum(2*c/L*np.sin(k1*n*z)/(k1*n) for n in range(1, nc))

def exact_even(c, branch=0):
    if c > 0:
        y = mp.findroot(lambda s: s*mp.sin(s) - c*L/4*mp.cos(s),
                        (branch*mp.pi, (branch + 0.5)*mp.pi), solver='anderson')
        return float(y), float((2*y/L)**2), float(mp.cos(y)**2/(L/2*(1 + mp.sin(2*y)/(2*y))))
    y = mp.findroot(lambda s: s*mp.tanh(s) + c*L/4, 1.2)
    return float(y), float(-(2*y/L)**2), float(mp.cosh(y)**2/(L/2*(1 + mp.sinh(2*y)/(2*y))))

def s_table(mmax, nc, cut=None):
    if cut is not None:
        n = np.arange(-cut, cut + 1)
        b = np.where(abs(n) >= nc, 1.0/np.where(n == 0, 1, n), 0.0)
        return -np.convolve(b, b)[2*cut:]
    out = np.empty(mmax + 1)
    for m in range(mmax + 1):
        removed = set(range(1 - nc, nc)) | set(range(m + 1 - nc, m + nc))
        out[m] = (pi**2/3 if m == 0 else 2.0/m**2) + sum(
            1.0/(n*(m - n)) for n in removed if n != 0 and n != m)
    return out

def matrix(rows, cols, nc, c=g, alpha=1.0, cut=None):
    m = rows[:, None] - cols[None, :]
    far = abs(m) >= nc
    H = c/L - alpha*c/L*far - 2*alpha*c/L*far*cols[None, :]/np.where(m == 0, 1, m)
    H = H - (alpha*c/(2*pi))**2*s_table(abs(m).max(), nc, cut)[abs(m)]
    return H + (m == 0)*(k1*cols[None, :])**2

def solve(M, near, nc=1, odd=False, **kw):
    # inverse iteration on both sides; the shift only selects the state
    n = np.arange(-(M//2), M//2 + 1)
    H = matrix(n, n, nc, **kw)
    lu = lu_factor(H - (near - 1e-3)*np.eye(M))
    r = np.sign(n)*1.0 if odd else np.ones(M)
    l = r.copy()
    for _ in range(20):
        r = lu_solve(lu, r); r /= np.linalg.norm(r)
        l = lu_solve(lu, l, trans=1); l /= np.linalg.norm(l)
    return l @ (H @ r)/(l @ r), r, n

def extrapolate(err, p, M1=401, M2=801):
    # limit of err*M^p with a 1/M correction removed
    return (M2*err(M2)*M2**p - M1*err(M1)*M1**p)/(M2 - M1)

def close(a, b, tol):
    assert abs(a/b - 1) < tol, (a, b)

# two-particle form of the transformed kinetic energy, symbolically
x1, x2, z, a, b, p1, p2 = sp.symbols('x1 x2 z a b p1 p2')
U = a*sp.cos(z) + b*z**3
at = lambda e: e.subs(z, x1 - x2)
F = sp.exp(p1*x1 + p2*x2**2)
kin = lambda f: -(sp.diff(f, x1, 2) + sp.diff(f, x2, 2))/2
lhs = kin(sp.exp(at(U))*F)/sp.exp(at(U))
rhs = kin(F) - at(U.diff(z))*(F.diff(x1) - F.diff(x2)) - at(U.diff(z, 2) + U.diff(z)**2)*F
for pt in ((0.3, 1.1, 0.7, -0.4, 0.9, 0.2), (1.7, -0.6, -1.3, 0.5, 0.1, -0.8)):
    assert abs(sp.N((lhs - rhs).subs(dict(zip((x1, x2, a, b, p1, p2), pt))))) < 1e-10

# real-space correlator against its Fourier series; matrix against the weak form
for nc in (1, 3):
    kk = k1*np.arange(nc, 20001)
    assert abs(-2*g/L*np.sum(np.cos(kk*3.3)/kk**2) - u_fun(3.3, nc)) < 1e-7
    assert abs((u_fun(3.3001, nc) - u_fun(3.2999, nc))/2e-4 - du_fun(3.3, nc)) < 1e-7
    n = np.arange(-6, 7)
    for alpha in (0.5, 1.0):
        uu, du = alpha*u_fun(x, nc), alpha*du_fun(x, nc)
        ph = np.exp(1j*k1*n[:, None]*x)
        bra = (-du - 1j*k1*n[:, None])*np.exp(-uu)*ph.conj()
        ket = (du + 1j*k1*n[:, None])*np.exp(uu)*ph
        weak = (bra*w) @ ket.T/L + g/L
        assert abs(weak - matrix(n, n, nc, alpha=alpha)).max() < 1e-11

y, E, rho0 = exact_even(g)
kap = 2*y/L
A = E + g*g/4
psi, dpsi = np.cos(kap*(x - L/2)), -kap*np.sin(kap*(x - L/2))
norm = w @ psi**2
close(np.cos(y)**2/norm, rho0, 1e-12)
assert abs((w @ dpsi**2 + g*np.cos(y)**2)/norm - E) < 1e-13
C1 = g*g*rho0*L/pi**2
C3 = -4*g*g*A*rho0*L**3/(3*pi**4)
C5 = 4*g*g*A*A*rho0*L**5/(5*pi**6)
print(f"L = {L:.1f} bohr, g = {g:.1f} hartree bohr, 2pi/L = {k1:.6f} 1/bohr")
print(f"y = {y:.8f}, kappa = {kap:.8f} 1/bohr")
print(f"E exact = {E:.10f} hartree = {E*eV:.6f} eV")
print(f"int psi^2 = {norm:.6f} bohr, psi(0)^2 = {np.cos(y)**2:.6f}")
print(f"rho0 = {rho0:.8f} 1/bohr, A = {A:.8f} hartree")
print(f"C1 = {C1:.6f}, C3 = {C3:.6f}, C5 = {C5:.6f} hartree")

# Fourier tails of phi and chi by quadrature
kt = k1*100
for nc in (1, 3):
    u0 = u_fun(0.0, nc)
    rp = (w @ (np.exp(-u_fun(x, nc))*psi*np.cos(kt*x)))*kt**4/(2*g*A*np.exp(-u0)*np.cos(y))
    rc = (w @ (np.exp(u_fun(x, nc))*psi*np.cos(kt*x)))*kt**2/(-2*g*np.exp(u0)*np.cos(y))
    close(rp, 1, 1e-2); close(rc, 1, 1e-2)
    print(f"nc={nc}: u(0) = {u0:.6f}; tail ratio n=100: phi {rp:.5f}, chi {rc:.5f}")

# exact error identity; the outer sum stops at |n|=600, relative loss about 5e-6
nc = 3
EM, r, n = solve(21, E, nc)
nb = np.arange(0, 601)
chik = np.cos(k1*nb[:, None]*x) @ (w*np.exp(u_fun(x, nc))*psi)/L
outer = np.arange(11, 601)
ident = -2*chik[outer] @ (matrix(outer, n, nc) @ r)/(chik[abs(n)] @ r)
close(ident, EM - E, 1e-4)
print(f"identity M=21 nc=3: E_M-E = {EM-E:.6e}, outer sum = {ident:.6e} hartree")

# the state followed is the lowest one of the full non-Hermitian matrix
n = np.arange(-40, 41)
assert abs(eigvals(matrix(n, n, 1)).real.min() - solve(81, E)[0]) < 1e-10

n = np.arange(-1, 2)
H3 = matrix(n, n, 1)
print("TC matrix M=3 nc=1, n=-1,0,1 (hartree):")
for row in H3:
    print("  " + "  ".join(f"{v:9.6f}" for v in row))
bare = lambda M: solve(M, E, alpha=0.0)[0] - E
tc1 = lambda M: solve(M, E, 1)[0] - E
tc3 = lambda M: solve(M, E, 3)[0] - E
print(f"M=3: E bare = {bare(3)+E:.6f}, E TC = {tc1(3)+E:.6f} hartree")
print("errors (hartree): M, bare, C1/M, TC nc=1, TC nc=3, C3/M^3")
for M in (11, 21, 41, 81, 161):
    print(f"{M:4d} {bare(M):.4e} {C1/M:.4e} {tc1(M):.4e} {tc3(M):.4e} {C3/M**3:.4e}")
    assert bare(M) > 0

def secular(M):
    k2 = (k1*np.arange(-(M//2), M//2 + 1))**2
    return brentq(lambda e: 1/g + np.sum(1/(k2 - e))/L, 1e-9, k1**2 - 1e-9, xtol=1e-15)
assert abs(secular(41) - E - bare(41)) < 1e-12

for name, f, p in (("bare", bare, 1), ("TC nc=1", tc1, 3), ("TC nc=3", tc3, 3)):
    slope = np.log(f(801)/f(401))/np.log(801/401)
    assert abs(slope + p) < 0.03
    print(f"slope M=401..801 {name}: {slope:.4f}")
cb = extrapolate(bare, 1)
close(cb, C1, 2e-3)
print(f"bare: limit of err*M = {cb:.6f} hartree")
for name, f in (("nc=1", tc1), ("nc=3", tc3)):
    # relative remainder bounded by const/M^2: no M^-4 term in the error
    rem = [(f(M)*M**3/C3 - 1)*M**2 for M in (101, 201, 401, 801)]
    assert max(abs(v) for v in rem) < 300
    print(f"TC {name}: err*M^3 at 801 = {f(801)*801**3:.6f} hartree")
    print(f"   rel. remainder*M^2 at 101,201,401: {rem[0]:.1f} {rem[1]:.1f} {rem[2]:.1f}")

Mb = 2*int(C1/1e-6/2) + 1
close(secular(Mb) - E, 1e-6, 1e-2)
Mt = next(M for M in range(3, 201, 2) if abs(tc1(M)) < 1e-6)
print(f"1e-6 hartree: bare M = {Mb} (err {secular(Mb)-E:.4e})")
print(f"1e-6 hartree: TC nc=1 M = {Mt}, formula {(abs(C3)/1e-6)**(1/3):.1f}")

# failure modes; logarithmic corrections survive extrapolation at the 1% level
ca = extrapolate(lambda M: solve(M, E, alpha=0.5)[0] - E, 1)
close(ca, (1 - 0.5**2)*C1, 2e-2)
cc = extrapolate(lambda M: solve(M, E, cut=M//2)[0] - E, 1)
close(cc, C1, 2e-2)
print(f"alpha=0.5: limit err*M/C1 = {ca/C1:.4f}, formula {1-0.5**2:.4f}")
print(f"cut (u')^2 sum: limit err*M/C1 = {cc/C1:.4f}")

# excited even state, attractive bound state, odd state
for label, c, br in (("excited even", g, 1), ("attractive", -0.4, 0)):
    y2, E2, r2 = exact_even(c, br)
    pred = -4*c*c*(E2 + c*c/4)*r2*L**3/(3*pi**4)
    got = (solve(801, E2, 2, c=c)[0] - E2)*801**3
    close(got, pred, 2e-3)
    print(f"{label} g={c}: E = {E2:.8f}, A = {E2+c*c/4:.6f} hartree, rho0 = {r2:.6f} 1/bohr")
    print(f"   nc=2 err*M^3 at 801 = {got:.6f}, formula {pred:.6f} hartree")
Eo = k1**2
assert abs(solve(41, Eo, odd=True, alpha=0.0)[0] - Eo) < 1e-13
pred = -4*g*g*(2*Eo/L)*L**3/(3*pi**4)
got = (solve(801, Eo, odd=True)[0] - Eo)*801**3
close(got, pred, 5e-3)
print(f"odd state: E = {Eo:.8f}, err*M^3 = {got:.6f}, formula {pred:.6f} hartree")

# Rayleigh quotient of H with exp(u) phi_M; subtracting a multiple of psi, which
# the form H-E annihilates, avoids cancellation
def rayleigh(M, direct=False):
    _, r, n = solve(M, E)
    N = M//2
    c = np.where(n[N:] == 0, 1.0, 2.0)*r[N:]
    k = k1*n[N:]
    f, df = c @ np.cos(k[:, None]*x), -(c*k) @ np.sin(k[:, None]*x)
    eu = np.exp(u_fun(x, 1))
    v, dv, v0 = eu*f, eu*(df + du_fun(x, 1)*f), np.exp(u_fun(0.0, 1))*c.sum()
    if direct:
        return (w @ dv**2 + g*v0**2)/(w @ v**2) - E
    s = (w @ (v*psi))/norm
    d, dd, d0 = v - s*psi, dv - s*dpsi, v0 - s*np.cos(y)
    return (w @ dd**2 + g*d0**2 - E*(w @ d**2))/(w @ v**2)
assert abs(rayleigh(41) - rayleigh(41, True)) < 1e-13 and rayleigh(41, True) > 0
cv = extrapolate(rayleigh, 5)
close(cv, C5, 2e-2)
print(f"Rayleigh error M=21: {rayleigh(21):.4e}, M=41: {rayleigh(41):.4e} hartree")
print(f"Rayleigh: limit of err*M^5 = {cv:.5f} hartree")
print("every check passed")
```

Running it gives:

```
L = 10.0 bohr, g = 1.0 hartree bohr, 2pi/L = 0.628319 1/bohr
y = 1.14222685, kappa = 0.22844537 1/bohr
E exact = 0.0521872875 hartree = 1.420088 eV
int psi^2 = 6.654603 bohr, psi(0)^2 = 0.172698
rho0 = 0.02595173 1/bohr, A = 0.30218729 hartree
C1 = 0.026295, C3 = -0.107345, C5 = 0.197201 hartree
nc=1: u(0) = -0.833333; tail ratio n=100: phi 0.99965, chi 0.99998
nc=3: u(0) = -0.200076; tail ratio n=100: phi 0.99863, chi 1.00028
identity M=21 nc=3: E_M-E = -1.105094e-05, outer sum = -1.105088e-05 hartree
TC matrix M=3 nc=1, n=-1,0,1 (hartree):
   0.411451  -0.050661   0.087335
   0.149339   0.016667   0.149339
   0.087335  -0.050661   0.411451
M=3: E bare = 0.062431, E TC = 0.050414 hartree
errors (hartree): M, bare, C1/M, TC nc=1, TC nc=3, C3/M^3
  11 2.4952e-03 2.3904e-03 -7.5668e-05 -6.8795e-05 -8.0650e-05
  21 1.2807e-03 1.2521e-03 -1.1387e-05 -1.1051e-05 -1.1591e-05
  41 6.4881e-04 6.4133e-04 -1.5503e-06 -1.5383e-06 -1.5575e-06
  81 3.2654e-04 3.2462e-04 -2.0175e-07 -2.0136e-07 -2.0199e-07
 161 1.6380e-04 1.6332e-04 -2.5714e-08 -2.5702e-08 -2.5722e-08
slope M=401..801 bare: -1.0009
slope M=401..801 TC nc=1: -2.9999
slope M=401..801 TC nc=3: -2.9999
bare: limit of err*M = 0.026295 hartree
TC nc=1: err*M^3 at 801 = -0.107344 hartree
   rel. remainder*M^2 at 101,201,401: -7.7 -7.7 -7.7
TC nc=3: err*M^3 at 801 = -0.107342 hartree
   rel. remainder*M^2 at 101,201,401: -20.4 -20.2 -20.0
1e-6 hartree: bare M = 26295 (err 1.0000e-06)
1e-6 hartree: TC nc=1 M = 49, formula 47.5
alpha=0.5: limit err*M/C1 = 0.7500, formula 0.7500
cut (u')^2 sum: limit err*M/C1 = 0.9983
excited even g=1.0: E = 0.55706462, A = 0.807065 hartree, rho0 = 0.122828 1/bohr
   nc=2 err*M^3 at 801 = -1.356881, formula -1.356891 hartree
attractive g=-0.4: E = -0.05756915, A = -0.017569 hartree, rho0 = 0.200000 1/bohr
   nc=2 err*M^3 at 801 = 0.007696, formula 0.007696 hartree
odd state: E = 0.39478418, err*M^3 = -1.080762, formula -1.080759 hartree
Rayleigh error M=21: 1.2079e-07, M=41: 3.1924e-09 hartree
Rayleigh: limit of err*M^5 = 0.19880 hartree
every check passed
```
